# Intrinsic Anomalous Hall Conductivity of a Massive Dirac Band: test program

```python
"""Intrinsic anomalous Hall conductivity of a massive Dirac cone.

H = hbar v (kx sx + ky sy) + m sz, energies +-E, E = sqrt(m^2 + (hbar v k)^2).
Result under test (Fermi energy EF from mid-gap, zero temperature):
    sigma_xy = -(e^2/2h) sgn(m)     for |EF| < |m|
    sigma_xy = -(e^2/2h) m/|EF|     for |EF| > |m|
Conventions: charge -e, J_x = sigma_xy E_y, Berry curvature
Omega = dx Ay - dy Ax with A = i<u|grad u>.
Dimensionless tests use hbar = v = 1. Conductivities there are in e^2/h.
Also tested: anomalous velocity, thermal average, ladder sum for weak
pointlike disorder, and a kagome lattice with the same gap and velocity.
The ladder sum is not the full disorder result: crossed diagrams of the
same order cancel most of it far above the gap.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import expit

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ONE = np.eye(2)


def berry_curvature(h, dhx, dhy, band):
    """Interband sum for the curvature of one band."""
    energy, u = np.linalg.eigh(h)
    vx = u.conj().T @ dhx @ u
    vy = u.conj().T @ dhy @ u
    return sum(-2 * (vx[band, l] * vy[l, band]).imag
               / (energy[band] - energy[l])**2
               for l in range(len(energy)) if l != band)


def dirac_h(kx, ky, mass):
    return kx * SX + ky * SY + mass * SZ


def upper_curvature(k, mass):
    return -mass / (2 * (mass**2 + k**2)**1.5)


def hall_law(fermi, mass):
    return -0.5 * mass / max(abs(fermi), abs(mass))


# --- curvature, by gauge-invariant loops of overlaps -------------------
def loop_curvature(kx, ky, mass, band, side=1e-3):
    corners = [(-1, -1), (1, -1), (1, 1), (-1, 1)]
    states = [np.linalg.eigh(dirac_h(kx + a * side / 2, ky + b * side / 2,
                                     mass))[1][:, band] for a, b in corners]
    product = 1.0
    for i in range(4):
        product *= np.vdot(states[i], states[(i + 1) % 4])
    return -np.angle(product) / side**2


for mass in (1.0, -0.7):
    for kx, ky in ((0.0, 0.0), (0.6, -0.3), (-1.1, 0.8)):
        formula = upper_curvature(np.hypot(kx, ky), mass)
        assert abs(loop_curvature(kx, ky, mass, 1) - formula) < 1e-5
        assert abs(loop_curvature(kx, ky, mass, 0) + formula) < 1e-5
        h = dirac_h(kx, ky, mass)
        assert abs(berry_curvature(h, SX, SY, 1) - formula) < 1e-10

# --- anomalous velocity, from the time-dependent Schroedinger equation --
force, ramp, kx0 = 0.002, 40.0, 0.5


def ky_of_time(t):
    """Wavevector under a force switched on smoothly to its full value."""
    return force * (t / 2 - ramp / (2 * np.pi) * np.sin(np.pi * t / ramp))


start = np.linalg.eigh(dirac_h(kx0, 0.0, 1.0))[1][:, 1].astype(complex)
run = solve_ivp(lambda t, y: -1j * (dirac_h(kx0, ky_of_time(t), 1.0) @ y),
                (0, ramp), start, rtol=1e-10, atol=1e-12, method="DOP853")
psi = run.y[:, -1] / np.linalg.norm(run.y[:, -1])
k_end = np.hypot(kx0, ky_of_time(ramp))
velocity = np.vdot(psi, SX @ psi).real
extra_velocity = velocity - kx0 / np.sqrt(1 + k_end**2)
predicted_extra = -force * upper_curvature(k_end, 1.0)
assert abs(extra_velocity / predicted_extra - 1) < 0.02


# --- Hall conductivity, by integrating numerically found curvature -----
def hall_from_bands(fermi, mass):
    def weight(k, band):
        return k * berry_curvature(dirac_h(k, 0.0, mass), SX, SY, band)
    k_fermi = np.sqrt(max(fermi**2 - mass**2, 0.0))
    low = k_fermi if fermi < 0 else 0.0
    lower = quad(weight, low, np.inf, args=(0,), epsabs=1e-8)[0]
    upper = 0.0
    if fermi > abs(mass):
        upper = quad(weight, 0, k_fermi, args=(1,), epsabs=1e-8)[0]
    return -lower, -upper


for mass in (1.0, -1.0):
    for fermi in (0.4, 1.5, 3.0, 8.0, -3.0):
        assert abs(sum(hall_from_bands(fermi, mass))
                   - hall_law(fermi, mass)) < 1e-5


# --- response with disorder -------------------------------------------
def green_integrals(fermi, mass, self_energy, width):
    """Momentum integrals of GR X GA (X = sx, sy) and of GR - GA."""
    s0 = fermi**2 - mass**2
    x, w = np.polynomial.legendre.leggauss(80)
    low, high = -np.arctan(s0 / width), np.pi / 2
    phi = (high - low) / 2 * x + (high + low) / 2
    w = w * (high - low) / 2 * width / np.cos(phi)**2 / (4 * np.pi)
    pair, spectral = np.zeros((2, 2), complex), np.zeros((2, 2), complex)
    for p, weight in zip(phi, w):
        k = np.sqrt(max(s0 + width * np.tan(p), 0.0))
        for angle in np.arange(8) * np.pi / 4:
            h = dirac_h(k * np.cos(angle), k * np.sin(angle), mass)
            gr = np.linalg.inv(fermi * ONE - h - self_energy)
            ga = gr.conj().T
            spectral += weight / 8 * (gr - ga)
            for j, vertex in enumerate((SX, SY)):
                dressed = gr @ vertex @ ga
                for i, sigma in enumerate((SX, SY)):
                    pair[i, j] += weight / 8 * np.trace(sigma @ dressed) / 2
    return pair, spectral


def ladder_law(fermi, mass):
    return (-4 * fermi * mass * (fermi**2 + mass**2)
            / (fermi**2 + 3 * mass**2)**2)


def ladder_hall(fermi, mass, g=1e-3):
    """Disorder strength 4g; current vertex solved from its ladder equation."""
    sigma_r = -1j * g * (fermi * ONE + mass * SZ)
    pair, spectral = green_integrals(fermi, mass, sigma_r,
                                     2 * g * (fermi**2 + mass**2))
    born = 4 * g * spectral
    assert np.max(abs(born - 2 * sigma_r)) < 0.02 * np.max(abs(2 * sigma_r))
    vertex = np.linalg.solve(np.eye(2) - 4 * g * pair, np.array([0, 1]))
    return 2 * (pair @ vertex)[0].real


for fermi in (2.0, 5.0):
    gamma = 1e-3
    bare = green_integrals(fermi, 1.0, -1j * gamma * ONE, 2 * fermi * gamma)[0]
    assert abs(2 * bare[0, 1].real / hall_law(fermi, 1.0) - 1) < 0.01
    assert abs(ladder_hall(fermi, 1.0) / ladder_law(fermi, 1.0) - 1) < 0.01

# --- worked example: rough values, kagome ferromagnet regime -----------
half_gap, fermi_energy = 0.015, 0.100              # eV
speed, spacing, lattice = 2e5, 0.66, 0.53          # m/s, nm, nm
temperature, resistivity, cones = 300.0, 100.0, 2  # K, micro-ohm cm
hbar_v = const.hbar * speed / const.e * 1e9        # eV nm
quantum = const.e**2 / const.h                     # S
k_fermi = np.sqrt(fermi_energy**2 - half_gap**2) / hbar_v
density = k_fermi**2 / (4 * np.pi) * 1e14          # per cm^2 and cone
curv_zero = upper_curvature(0.0, half_gap) * hbar_v**2
curv_fermi = upper_curvature(hbar_v * k_fermi, half_gap) * hbar_v**2
lower_part, upper_part = hall_from_bands(fermi_energy / half_gap, 1.0)
one_cone = lower_part + upper_part
sheet = cones * one_cone * quantum                 # S
bulk = sheet / (spacing * 1e-9) / 100              # S/cm
hall_angle = abs(bulk) * resistivity * 1e-6

# --- thermal smearing at fixed chemical potential ----------------------
kt = const.k * temperature / const.e


def occupation(energy):
    return expit(-(energy - fermi_energy) / kt)


def thermal_integrand(x):
    """Both bands, with x = half_gap / E."""
    if x == 0:
        return 0.5
    energy = half_gap / x
    return 0.5 * (occupation(-energy) - occupation(energy))


hot_direct = -quad(thermal_integrand, 0, 1, limit=200)[0]
hot_average = quad(lambda e: hall_law(e, half_gap) * occupation(e)
                   * (1 - occupation(e)) / kt, fermi_energy - 35 * kt,
                   fermi_energy + 35 * kt, limit=300,
                   points=[-half_gap, half_gap, fermi_energy])[0]
assert abs(hot_direct - hot_average) < 1e-6

# --- kagome lattice with the same gap and velocity ---------------------
hopping = 2 * hbar_v / (np.sqrt(3) * lattice)
complex_hop = hopping + 1j * half_gap / np.sqrt(3)
a1 = lattice * np.array([1.0, 0.0])
a2 = lattice * np.array([0.5, np.sqrt(3) / 2])
sites = np.array([[0.0, 0.0], a1 / 2, a2 / 2])
corner = np.array([4 * np.pi / (3 * lattice), 0.0])


def kagome(k):
    """Bloch Hamiltonian and its two wavevector derivatives."""
    out = np.zeros((3, 3, 3), complex)
    for i, j in ((0, 1), (1, 2), (2, 0)):
        d = sites[i] - sites[j]
        out[0, i, j] = 2 * complex_hop * np.cos(k @ d)
        out[1:, i, j] = -2 * complex_hop * np.sin(k @ d) * d
    return out + out.conj().transpose(0, 2, 1)


corner_levels = np.linalg.eigvalsh(kagome(corner)[0])
lattice_gap = corner_levels[2] - corner_levels[1]
assert abs(lattice_gap - 2 * half_gap) < 1e-9

mesh = 60
reciprocal = 2 * np.pi * np.linalg.inv(np.array([a1, a2])).T
top = np.zeros((mesh, mesh, 3), complex)
for i in range(mesh):
    for j in range(mesh):
        k = (i * reciprocal[0] + j * reciprocal[1]) / mesh
        top[i, j] = (np.exp(-1j * sites @ k)
                     * np.linalg.eigh(kagome(k)[0])[1][:, 2])
right, up = np.roll(top, -1, 0), np.roll(top, -1, 1)
diagonal = np.roll(right, -1, 1)


def overlap(a, b):
    return np.sum(a.conj() * b, axis=-1)


flux = -np.angle(overlap(top, right) * overlap(right, diagonal)
                 * overlap(diagonal, up) * overlap(up, top))
chern_filled = -int(round(flux.sum() / (2 * np.pi)))
assert abs(chern_filled) == 1


def lattice_fraction(fermi):
    """Hall conductivity divided by its value in the Dirac gap."""
    x, w = np.polynomial.legendre.leggauss(32)
    pocket, count = 0.0, 24
    for angle in (np.arange(count) + 0.5) * 2 * np.pi / count:
        n = np.array([np.cos(angle), np.sin(angle)])
        edge = brentq(lambda q: np.linalg.eigvalsh(kagome(corner + q * n)[0])
                      [2] - hopping - fermi, 0.0, 1.8)
        for q, weight in zip(edge * (x + 1) / 2, edge * w / 2):
            pocket += (weight * q / count
                       * berry_curvature(*kagome(corner + q * n), 2))
    return 1 + 2 * pocket / chern_filled


near_energy = 2 * half_gap
lattice_near = lattice_fraction(near_energy)
lattice_far = lattice_fraction(fermi_energy)
assert abs(lattice_near / (half_gap / near_energy) - 1) < 0.05

ratio = fermi_energy / half_gap
ladder_numeric = ladder_hall(ratio, 1.0)
assert abs(ladder_numeric / ladder_law(ratio, 1.0) - 1) < 0.01

# --- output ------------------------------------------------------------
print("TESTS")
print(f"extra velocity, time evolution (units of v): {extra_velocity:.4e}")
print(f"extra velocity, curvature formula (units of v): {predicted_extra:.4e}")
print("INPUTS (rough)")
print(f"half-gap m: {half_gap*1e3:.0f} meV")
print(f"Fermi energy from mid-gap: {fermi_energy*1e3:.0f} meV")
print(f"Dirac velocity: {speed:.1e} m/s")
print(f"bilayer spacing: {spacing:.2f} nm")
print(f"in-plane lattice constant: {lattice:.2f} nm")
print(f"cones counted per bilayer (simplified; two kagome layers have four): {cones}")
print(f"longitudinal resistivity: {resistivity:.0f} micro-ohm cm")
print("RESULTS")
print(f"hbar v: {hbar_v:.4f} eV nm")
print(f"Fermi wavevector: {k_fermi:.4f} 1/nm")
print(f"electron density per cone: {density:.3e} 1/cm^2")
print(f"upper-band curvature at k=0: {curv_zero:.2f} nm^2")
print(f"upper-band curvature at Fermi circle: {curv_fermi:.4f} nm^2")
print(f"lower-band part, one cone: {lower_part:.4f} e^2/h")
print(f"upper-band part, one cone: {upper_part:.4f} e^2/h")
print(f"sum, one cone: {one_cone:.4f} e^2/h")
print(f"conductance quantum e^2/h: {quantum*1e6:.3f} microsiemens")
print(f"sheet Hall conductivity, two cones: {sheet*1e6:.3f} microsiemens")
print(f"bulk Hall conductivity: {bulk:.1f} S/cm")
print(f"Hall angle |sigma_xy| rho_xx: {hall_angle:.5f}")
print("TABLE: EF (meV), one-cone sigma_xy (e^2/h), EF*sigma_xy (meV e^2/h)")
for level in (0.010, 0.015, 0.020, 0.030, 0.050, 0.100, 0.200):
    value = sum(hall_from_bands(level / half_gap, 1.0))
    print(f"  {level*1e3:5.0f}  {value:.4f}  {level*1e3*value:.3f}")
print("NEGLECTED EFFECTS")
print(f"thermal energy at {temperature:.0f} K: {kt*1e3:.2f} meV")
print(f"one cone at {temperature:.0f} K: {hot_direct:.4f} e^2/h")
print(f"ratio to zero temperature: {hot_direct/one_cone:.3f}")
print(f"ladder disorder, one cone, numerical: {ladder_numeric:.4f} e^2/h")
print(f"ladder disorder, one cone, formula: {ladder_law(ratio,1.0):.4f} e^2/h")
print(f"ladder alone / intrinsic (not the net effect; crossed diagrams cancel most of the ladder): {ladder_law(ratio,1.0)/one_cone:.3f}")
print(f"kagome hopping: {hopping:.4f} eV")
print(f"kagome gap at zone corner: {lattice_gap*1e3:.2f} meV")
print(f"Chern number of filled kagome bands: {chern_filled}")
print(f"kagome fraction of plateau at {near_energy*1e3:.0f} meV: "
      f"{lattice_near:.4f} (cone law {half_gap/near_energy:.4f})")
print(f"kagome fraction of plateau at {fermi_energy*1e3:.0f} meV: "
      f"{lattice_far:.4f} (cone law {half_gap/fermi_energy:.4f})")
print("checks complete")
```

Running it gives:

```
TESTS
extra velocity, time evolution (units of v): 7.1450e-04
extra velocity, curvature formula (units of v): 7.1417e-04
INPUTS (rough)
half-gap m: 15 meV
Fermi energy from mid-gap: 100 meV
Dirac velocity: 2.0e+05 m/s
bilayer spacing: 0.66 nm
in-plane lattice constant: 0.53 nm
cones counted per bilayer (simplified; two kagome layers have four): 2
longitudinal resistivity: 100 micro-ohm cm
RESULTS
hbar v: 0.1316 eV nm
Fermi wavevector: 0.7510 1/nm
electron density per cone: 4.489e+12 1/cm^2
upper-band curvature at k=0: -38.51 nm^2
upper-band curvature at Fermi circle: -0.1300 nm^2
lower-band part, one cone: -0.5000 e^2/h
upper-band part, one cone: 0.4250 e^2/h
sum, one cone: -0.0750 e^2/h
conductance quantum e^2/h: 38.740 microsiemens
sheet Hall conductivity, two cones: -5.811 microsiemens
bulk Hall conductivity: -88.0 S/cm
Hall angle |sigma_xy| rho_xx: 0.00880
TABLE: EF (meV), one-cone sigma_xy (e^2/h), EF*sigma_xy (meV e^2/h)
     10  -0.5000  -5.000
     15  -0.5000  -7.500
     20  -0.3750  -7.500
     30  -0.2500  -7.500
     50  -0.1500  -7.500
    100  -0.0750  -7.500
    200  -0.0375  -7.500
NEGLECTED EFFECTS
thermal energy at 300 K: 25.85 meV
one cone at 300 K: -0.1017 e^2/h
ratio to zero temperature: 1.356
ladder disorder, one cone, numerical: -0.5374 e^2/h
ladder disorder, one cone, formula: -0.5384 e^2/h
ladder alone / intrinsic (not the net effect; crossed diagrams cancel most of the ladder): 7.178
kagome hopping: 0.2868 eV
kagome gap at zone corner: 30.00 meV
Chern number of filled kagome bands: -1
kagome fraction of plateau at 30 meV: 0.4990 (cone law 0.5000)
kagome fraction of plateau at 100 meV: 0.1452 (cone law 0.1500)
checks complete
```
